# Measuring trimethylgallium in hydrogen by the speed of sound

**Question.** A gas line for GaN growth carries trimethylgallium vapour, Ga(CH₃)₃ or TMGa, in hydrogen. Sound pulses are timed across a cell in the line.

Let \(x\) be the mole fraction of TMGa. Index 1 denotes hydrogen and index 2 TMGa; \(c_0\) is the sound speed in pure hydrogen and \(c\) that in the mixture. Treat the gas as ideal unless told otherwise, and compare the two gases at the same temperature.

Rough data for this example: temperature \(T=300\) K, pressure \(p=760\) Torr, acoustic path \(L=100\) mm, frequency 100 kHz. The molar masses are \(M_1=2.016\) g/mol and \(M_2=114.828\) g/mol.

## (a) Sound speed of a gas

*Starting from Newton's law for a thin slice of gas, find the speed of a weak plane sound wave in an ideal gas of molar mass \(M\). Write the molar heat capacity at constant volume as \(CR\), where \(R\) is the gas constant.*

**Answer.** Let \(\xi(z,t)\) be the displacement of the gas that rests at \(z\), and let \(p'\) and \(\rho'\) be the small changes of pressure and density. A slice of area \(A\) and rest thickness \(dz\) has mass \(\rho A\,dz\). The pressures on its two faces differ by \((\partial p'/\partial z)\,dz\), and the higher pressure pushes towards the lower, so

\[
\rho\,\frac{\partial^2\xi}{\partial t^2}=-\frac{\partial p'}{\partial z}.
\]

The displaced slice has thickness \(dz\,(1+\partial\xi/\partial z)\) and unchanged mass. To first order its density therefore changes by

\[
\rho'=-\rho\,\frac{\partial\xi}{\partial z}.
\]

Assume that no heat flows during a cycle. Then \(p'=(\partial p/\partial\rho)_s\,\rho'\), with the derivative taken at constant entropy. Substitution gives

\[
\frac{\partial^2\xi}{\partial t^2}=c^2\frac{\partial^2\xi}{\partial z^2},\qquad
c^2=\left(\frac{\partial p}{\partial\rho}\right)_s .
\]

For one mole without heat flow, the first law reads \(CR\,dT=-p\,dV\). The gas law \(pV=RT\) gives \(R\,dT=p\,dV+V\,dp\). Eliminating \(dT\),

\[
C(p\,dV+V\,dp)=-p\,dV
\quad\Rightarrow\quad
\frac{dp}{p}=-\gamma\,\frac{dV}{V},\qquad \gamma=1+\frac1C .
\]

Since \(\rho=M/V\), we have \(d\rho/\rho=-dV/V\), and hence \(dp/d\rho=\gamma p/\rho\). With \(p/\rho=pV/M=RT/M\),

\[
c=\sqrt{\frac{\gamma RT}{M}} .
\]

The pressure has cancelled: compressing a given ideal gas to a higher pressure at the same temperature raises its stiffness \(\gamma p\) and its density \(\rho\) in the same proportion.

Heat needs a time of order \((c/\omega)^2/\chi\) to diffuse over the length \(c/\omega\), where \(\chi\) is the thermal diffusivity and \(\omega\) the angular frequency. The adiabatic assumption requires this to be long compared with \(1/\omega\), that is, \(\chi\omega/c^2\ll1\). With rough transport data for hydrogen this number is about \(6\times10^{-5}\) at the stated conditions, and it grows as \(1/p\).

## (b) The mixture

*Give \(M\) and \(C\) for the mixture and write \(c/c_0\) in terms of \(\mu=M_2/M_1\). Why does the mean mass enter, although the heavy molecules are few?*

**Answer.** One mole of mixture contains \(1-x\) moles of hydrogen and \(x\) moles of TMGa. Masses add, and in an ideal gas so do internal energies:

\[
M=M_1[1+x(\mu-1)],\qquad C=C_1+x(C_2-C_1).
\]

With \(\gamma_0=1+1/C_1\) for hydrogen, the factor \(RT\) cancels in the ratio:

\[
\frac{c}{c_0}=\sqrt{\frac{\gamma/\gamma_0}{1+x(\mu-1)}} .
\]

The mean mass enters because the wave moves all the gas in a short slice with nearly one velocity \(u\). The momentum of the slice is then \(u\) times its total mass, however that mass is divided among the molecules.

A mechanical model shows the same averaging. Replace the gas in a closed tube of length \(L\) by 2000 equal adiabatic gas springs joined by 1999 masses, and put all the TMGa mass at every tenth joint. The lowest tone has half a wavelength in the tube, so its frequency \(f\) gives \(c=2Lf\). Numerical diagonalization for \(x=0.001\), with \(\gamma\) held at \(\gamma_0\), gives a speed 2.686 per cent below that of the hydrogen chain. The mean-mass factor \([1+x(\mu-1)]^{-1/2}\) gives the same figure. The uneven loading does not show, because the wavelength is far longer than the spacing of the loads.

There is one physical condition: the TMGa molecules must follow the hydrogen. It is examined in part (f).

## (c) Heat capacities

*Estimate \(C_1\) and \(C_2\) at 300 K. Take hydrogen as a rigid rotor of bond length 0.074 nm, with odd and even rotational states in the fixed ratio 3:1. For TMGa use these rough wavenumbers: nine modes at 2900, nine at 1300, six at 700, three at 550 and three at 150 cm⁻¹, and three freely turning methyl groups.*

**Answer.** Translation contributes \(3/2\) to \(C_1\). The rotational energies are \(k_B\theta J(J+1)\), with

\[
\theta=\frac{\hbar^2}{2Ik_B}=87.9\ \text{K},\qquad I=\tfrac12 m_{\rm H}d^2 ,
\]

where \(d\) is the bond length and \(m_{\rm H}/2\) the reduced mass. Let \(\epsilon=\theta J(J+1)/T\). Differentiating the thermal mean energy with respect to \(T\) gives the variance of \(\epsilon\) as the heat capacity in units of \(R\). The two families of states do not interconvert during the sound cycle, so each has its own variance:

\[
C_{\rm rot}=\tfrac14\left(\langle \epsilon^2\rangle-\langle \epsilon\rangle^2\right)_{J\ \rm even}
+\tfrac34\left(\langle \epsilon^2\rangle-\langle \epsilon\rangle^2\right)_{J\ \rm odd}.
\]

The averages carry the weights \((2J+1)\exp(-\epsilon)\). Summing the levels numerically gives \(C_{\rm rot}=0.951\), so \(C_1=2.451\) and \(\gamma_0=1.408\). The vibration of hydrogen is taken as frozen. These digits belong to the rigid rotor. The levels of the real, slightly stretching molecule give \(C_1\approx2.47\) and \(\gamma_0=1.405\). This lowers the speed \(c_0\) found below by about 1.4 m/s and the coefficient \(g\) from 1.17 to 1.15, but changes the drop of speed by only 0.001 percentage points.

TMGa has 13 atoms and thus \(3\times13-6=33\) internal modes, which is the number listed. Translation and overall rotation give 3, and each free methyl rotor gives \(1/2\). A vibration of wavenumber \(\tilde\nu\) has thermal energy \(hc_{\rm l}\tilde\nu/(e^u-1)\), where \(u=hc_{\rm l}\tilde\nu/k_BT\) and \(c_{\rm l}\) is the speed of light. Its temperature derivative, divided by \(k_B\), is \(u^2e^u/(e^u-1)^2\). Therefore

\[
C_2=3+\tfrac32+\sum_{30\ \rm modes}\frac{u^2e^u}{(e^u-1)^2}\approx12.3 .
\]

Within this description \(C_2\) cannot be below 3, its value with all internal motion frozen. Nor can it exceed \(3+33=36\), its value if every internal mode were a classical harmonic vibration.

## (d) The change of speed

*Show that \(x=0.001\) lowers the sound speed by about 2.7 per cent. Find the slope at small \(x\), and decide whether "0.1 per cent" may be read as a mass fraction.*

**Answer.** The mass ratio is \(\mu=114.828/2.016=56.958\). The mass factor is

\[
\frac{1}{\sqrt{1+0.001\times55.958}}=\frac1{\sqrt{1.055958}}=0.97314,
\]

a drop of 2.69 per cent. The added heat capacity lowers \(\gamma\) from 1.40796 to 1.40632, which multiplies the speed by \(\sqrt{1.40632/1.40796}=0.99942\). Together,

\[
\frac{c}{c_0}=0.97314\times0.99942=0.9726 .
\]

The drop is 2.74 per cent, or about 2.7 per cent. The speeds are \(c_0=1320\) m/s and \(c=1284\) m/s.

The uncertain heat capacity of TMGa matters little for the size of the drop. The limit \(C_2=3\) gives a drop of 2.69 per cent and \(C_2=36\) gives 2.88 per cent. If sound were isothermal instead, \(\gamma\) would be replaced by 1 in both gases, and the mass factor alone would remain, again 2.69 per cent. The effect is thus mainly one of inertia. For a concentration reading the uncertainty still counts: if 1000 ppm is evaluated with \(C_2=12.3\), a true \(C_2\) of 3 or 36 reads as 980 or 1051 ppm, and a true value of 10 or 15 as 995 or 1006 ppm.

For the slope, take the logarithm of the speed at fixed \(T\):

\[
\ln c=\tfrac12\ln\gamma-\tfrac12\ln M+\text{constant}.
\]

Since \(\gamma=(C+1)/C\),

\[
\frac{d\ln\gamma}{dC}=\frac1{C+1}-\frac1C=-\frac1{C(C+1)} .
\]

At \(x=0\), \(dC/dx=C_2-C_1\) and \(d\ln M/dx=\mu-1\). Hence, to first order,

\[
\frac{c-c_0}{c_0}\approx-\frac x2\,(\mu-1+g),\qquad
g=\frac{C_2-C_1}{C_1(C_1+1)}=\frac{12.32-2.451}{2.451\times3.451}=1.17 .
\]

This gives a drop of 2.86 per cent, slightly too large. The reason is the curvature of the mass factor. With \(y=x(\mu-1)=0.056\),

\[
1-(1+y)^{-1/2}=\frac y2-\frac{3y^2}{8}+\dots ,
\]

and the second term removes 0.12 percentage points. The straight line is useful while \(y\ll1\), that is, for \(x\) well below \(1/56\), or about 1.8 per cent. It overstates the drop by 4 per cent of its value at \(x=0.001\) and by 12 per cent at \(x=0.003\).

A mass fraction \(w=0.001\) is a different mixture. Its mole fraction is

\[
x=\frac{w/M_2}{w/M_2+(1-w)/M_1}=17.6\ \text{ppm},
\]

and the drop is only 0.050 per cent. The 2.7 per cent result therefore requires 0.1 per cent of the molecules, which for ideal gases is also 0.1 per cent by volume.

## (e) From transit time to concentration

*Derive a formula for \(x\) from the transit times \(t_0\) in hydrogen and \(t\) in the mixture. Find the errors caused by 10 ns in \(t\), by a mixture 0.1 K warmer than the reference, and by a gas flow of 0.1 m/s along the sound.*

**Answer.** For a fixed path \(t=L/c\), so \(t/t_0=c_0/c\). Define

\[
r=\left(\frac t{t_0}\right)^2-1=[1+x(\mu-1)]\frac{\gamma_0}{\gamma}-1 .
\]

To first order \(\gamma_0/\gamma\approx1+gx\). Multiplying out and dropping the small product \((\mu-1)g\,x^2\),

\[
r\approx x(\mu-1+g)\quad\Rightarrow\quad x\approx\frac{r}{\mu-1+g}.
\]

The times are \(t_0=75.766\) µs and \(t=77.902\) µs, a delay of 2.14 µs, and \(r=0.05719\). The formula returns

\[
x=\frac{0.05719}{55.958+1.167}=1001\ \text{ppm}.
\]

Without \(g\) it returns 1022 ppm, which is 2.2 per cent too high relative to the true 1000 ppm. These figures measure the error of the inversion alone, since the times come from the same gas model. Calibration with known mixtures would absorb the uncertainty of \(g\).

For the errors the simpler form \(x=r/(\mu-1)\) is used. It overstates each of them by about 2 per cent; the full mixture formula gives, for example, 4.7 ppm in place of the 4.9 ppm below. Differentiating with \(t_0\) fixed,

\[
\delta x=\frac{2t\,\delta t}{t_0^2(\mu-1)}
=\frac{2(1+r)}{\mu-1}\,\frac{\delta t}{t}.
\]

For 10 ns,

\[
\delta x=\frac{2\times1.0572}{55.958}\times\frac{0.010}{77.902}=4.9\ \text{ppm},
\]

or 0.5 per cent of the concentration.

Since \(t\propto T^{-1/2}\) at fixed \(\gamma\), warming gives \(\delta t/t=-\delta T/(2T)\), and

\[
\delta x=-\frac{1+r}{\mu-1}\frac{\delta T}{T}
=-\frac{1.0572}{55.958}\times\frac{0.1}{300}=-6.3\ \text{ppm}.
\]

Letting the heat capacities vary with temperature changes this to \(-6.1\) ppm. They rise on warming, so \(\gamma\) falls and offsets a little of the gain in speed. If the reference hydrogen is at the same temperature as the mixture, the factor \(T\) cancels in \(t/t_0\) and only the weak dependence through \(\gamma/\gamma_0\) remains.

A flow \(v\) along the sound gives \(t=L/(c+v)\), hence \(\delta t/t\approx-v/c\) and \(\delta x=-2.9\) ppm if \(t_0\) was taken in gas at rest; with the same flow in the reference gas only about \(-0.1\) ppm remains. Timing both directions helps, because

\[
\frac12\left(\frac L{c+v}+\frac L{c-v}\right)=\frac{L}{c}\,\frac1{1-v^2/c^2},
\]

which contains no term of first order in \(v\).

All this takes the measured times to be exactly \(L/c\). A delay \(d\) common to both times, from transducers or electronics, turns the ratio into \((t+d)/(t_0+d)\) and does not cancel. It changes the reading by about \(-x\,d/t_0\), which is \(-13\) ppm for \(d=1\) µs. Diffraction acts much like such a delay: if the phase is timed between two piston transducers of 5 mm radius in free gas, the arrival is shifted by about \(-2.4\) µs and the reading by about \(+34\) ppm (the first-order rule above gives 32). The envelope of a pulse is shifted by only about \(+0.1\) µs, which cancels in the ratio. A constant delay drops out of the difference \(t-t_0\), which can be divided by a known \(L/c_0\); for these transducers about 1 ppm then remains. This route gives up the cancellations of the ratio: an error of 0.1 per cent in \(L/c_0\) costs about 1 ppm, and an uncorrected warming of both gases by 1 K about \(-1.6\) ppm.

## (f) What the ideal model leaves out

*Estimate the effects of (i) TMGa molecules lagging behind the hydrogen, (ii) the finite size of the molecules and (iii) the delayed response of hydrogen rotation. Use the rough values \(D=0.4\) cm²/s for the diffusion coefficient of TMGa in hydrogen, diameters of 0.29 nm for H₂ and 0.60 nm for TMGa, and a rotational relaxation time of 20 ns.*

**Answer.** (i) Let the hydrogen move with velocity \(u\propto e^{i\omega t}\), and let a TMGa molecule of mass \(m_2\) and velocity \(v\) feel a drag \(-\zeta(v-u)\). The Einstein relation \(\zeta=k_BT/D\) gives

\[
\tau\frac{dv}{dt}=u-v,\qquad \tau=\frac{m_2}{\zeta}=\frac{m_2D}{k_BT}=1.8\ \text{ns}.
\]

Hence \(v=u/(1+i\omega\tau)\). The part of \(v\) in phase with \(u\) is \(u/(1+\omega^2\tau^2)\), and this is the fraction of the TMGa inertia that loads the wave in phase. Here \(\omega\tau=1.2\times10^{-3}\), so the fraction lost is \(\omega^2\tau^2=1.3\times10^{-6}\). The heavy molecules do follow the gas. In this drag law their load would disappear for \(\omega\tau\gg1\), and the gauge would lose its signal.

(ii) Let the molecules exclude a constant molar volume \(B\), so that \(p(V-B)=RT\). The internal energy still depends on \(T\) alone, because \((\partial U/\partial V)_T=T(\partial p/\partial T)_V-p=0\). The steps of part (a), with \(V-B\) in place of \(V\), give \(dp/p=-\gamma\,dV/(V-B)\). Using \(d\rho=-M\,dV/V^2\),

\[
c^2=\frac{\gamma pV^2}{M(V-B)}=\frac{\gamma RT}{M}\left(\frac V{V-B}\right)^2 .
\]

Since \(V=B+RT/p\), the speed is the ideal one times \(1+pB/RT\).

For hard spheres whose centres approach to a distance \(\sigma\), \(B=\tfrac{2\pi}3N_A\sigma^3\), with \(N_A\) the Avogadro constant. This is 30.8 cm³/mol for an H₂ pair. For H₂ with TMGa, \(\sigma\) is the mean diameter and \(B\) is 111 cm³/mol. In the mixture each kind of pair is weighted by its probability.

The speed in hydrogen rises by 0.125 per cent, but this shift is nearly common to both gases. The drop changes by only \(-0.0006\) percentage points. Attraction between molecules is left out, so this is an order of magnitude and its sign is not settled. With several sets of rough Lennard-Jones parameters the rise in hydrogen is 0.04 to 0.06 per cent, and the drop changes by between 0 and \(+0.0004\) percentage points.

(iii) Rotational energy that relaxes towards equilibrium in a time \(\tau_r\) obeys the same lag equation as \(v\). Its heat capacity becomes \(C_{\rm rot}/(1+i\omega\tau_r)\), and the sound speed becomes complex; the phase speed is \(1/\operatorname{Re}(1/c)\). With \(\omega\tau_r=0.013\), this raises the phase speed in hydrogen by 0.0006 per cent (the group speed of a pulse envelope by three times as much) and changes the drop by about \(4\times10^{-6}\) percentage points if \(\tau_r\) is the same in both gases. A \(\tau_r\) one per cent shorter or longer in the mixture turns this into \(+1.5\times10^{-5}\) or \(-0.8\times10^{-5}\), so only the smallness of the figure is meaningful.

Both relaxation times grow as \(1/p\), because collisions become rarer. While \(\omega\tau\ll1\) the shifts of speed vary as \((\omega\tau)^2\), so a tenfold lower pressure makes them about a hundred times larger.

The vibrations of TMGa have been taken to follow the sound without lag. A vibrational relaxation time of 0.1 µs would lower the reading by less than 0.1 ppm, 1 µs by 5 ppm and 10 µs by 17 ppm.

All these effects belong to the free gas. If the sound is guided by a narrow tube, the viscous and thermal layers at the wall matter more. For the plane mode in a tube of 5 mm radius, with rough transport data, they lower the phase speed in hydrogen by about 0.3 per cent and the reading by about 2 ppm, and by about three times as much at a tenfold lower pressure. If the pulse envelope is timed, these shifts are half as large. In hydrogen such a tube also carries a non-plane mode above about 77 kHz, so at 100 kHz the plane mode is not the only one that propagates.

## (g) Use on a growth line

*What does the instrument really measure, and what limits its use on a GaN line? Take 100 ppm of nitrogen, molar mass 28.014 g/mol, as an example of contamination.*

**Answer.** In a hydrogen carrier it measures mainly the mean molar mass, and the reading becomes a TMGa concentration only if the carrier is known and TMGa is the only unknown addition. By the mass effect, nitrogen at mole fraction \(x_N\) imitates a TMGa fraction

\[
\delta x=x_N\,\frac{28.014/2.016-1}{\mu-1}=100\ \text{ppm}\times\frac{12.90}{55.958}=23\ \text{ppm}.
\]

This is 2.3 per cent of the 1000 ppm reading, more than the timing, temperature and flow errors of part (e) and about equal to the error of omitting \(g\). It holds if the nitrogen is in the mixture but not in the reference gas. If \(t_0\) is measured in the same contaminated carrier, the effect nearly cancels and about \(-1.3\) ppm remains.

Chemically pure hydrogen can also mislead, because \(C_1\) depends on the ratio of odd to even rotational states. Against a reference with 25 per cent of even-\(J\) (para) molecules, a carrier with 26 per cent reads about 4 ppm too high and pure para hydrogen about 270 ppm too high. With the same gas as reference, about \(-2\) ppm remains even for pure para hydrogen.

In a real line, hydrogen picks up TMGa vapour in a bubbler and may then be diluted. The value 0.1 per cent stands for a diluted line; undiluted bubbler gas can be much richer, several per cent or more depending on bath temperature and pressure. The full formula of part (b) must then replace both the straight line of part (d) and the inversion of part (e), which reads about 5 per cent too high at \(x=0.05\) and 8 per cent too high at \(x=0.1\). The full formula then depends more strongly on \(C_2\): a true value of 10 or 15 in place of 12.3 shifts the reading by \(-1.3\) or \(+1.4\) per cent at \(x=0.05\), and by \(-1.8\) or \(+1.8\) per cent at \(x=0.1\). With rough Lennard-Jones parameters, the departure from the ideal gas adds about 0.1 per cent at \(x=0.1\). The cell belongs upstream of the point where ammonia joins the flow, since a third gas breaks the two-component assumption. Temperature and pressure also vary between lines. At a common temperature, pressure does not enter the ideal result, whereas an uncorrected temperature difference of 1 K between mixture and reference would shift the reading by about 60 ppm, or 6 per cent of the concentration, at \(x=0.001\); at \(x=0.05\) the shift is about 200 ppm, or 0.4 per cent. All these figures are for a hydrogen carrier. In nitrogen, 1000 ppm of TMGa lowers the speed by only 0.21 per cent, and about a quarter of that comes from \(\gamma\). A true \(C_2\) of 10 or 15 then reads as 937 or 1072 ppm, and 0.1 K costs about 80 ppm.

For the stated cell, the 2.14 µs delay is some two hundred times the assumed timing error. The 10 ns is an assumption: it is 0.36° of phase at 100 kHz. For a single burst of three to five cycles it needs noise in the signal band below roughly 1 per cent of the peak if the phase is timed, and roughly 0.1 per cent if the envelope is timed. A fixed amplitude threshold on the rising envelope can move by 0.1 µs or more when the received amplitude changes by 5 per cent. The delay reaches a whole period at about 4900 ppm, beyond which cycles must be counted. The acoustic measurement is practical if such timing is reached, provided that temperature is controlled or compensated, the carrier gas is itself used as the reference or is clean and of the same ortho-para composition as the reference, and the cell is calibrated for fixed delays, for diffraction or wall effects, and for \(g\).
